# Mean electron velocity and drift velocity in a steady Townsend avalanche: a program that tests the result

```python
# Result under test: in a steady avalanche n(z) ~ exp(alpha*z), the mean
# electron velocity is v = W - alpha*D + O(alpha^2), with FLUX W and D.
# W: flux drift velocity; D: longitudinal flux diffusion coefficient;
# alpha: spatial growth coefficient; R0: ionization frequency without gradient.
# Kinetic solution: Legendre moments g_l(energy) of the electron distribution.
# Independent check: particle simulation from the collision rules.
# Internal units: mm, ns, eV; cross sections in square angstrom.
import numpy as np
from scipy import constants as const
from scipy.linalg import lu_factor, lu_solve

PRESSURE_TORR, TEMPERATURE = 1.0, 300.0
FIELD_TD = 250.0
ELASTIC, EXCITE, IONIZE = 10.0, 5.0, 3.0
E_EXC, E_ION, E_MAX = 10.0, 15.0, 70.0
gas_density = PRESSURE_TORR * const.torr / (const.k * TEMPERATURE)
density = gas_density * 1e-23       # 1/(mm square angstrom)
speed_unit = np.sqrt(2 * const.e / const.m_e) * 1e-6


def force_from_td(field_td):
    return field_td * 1e-21 * gas_density * 1e-3


def inelastic(energy):
    safe = np.maximum(energy, 1e-12)
    return (EXCITE * np.maximum(0, 1 - E_EXC / safe),
            IONIZE * np.maximum(0, 1 - E_ION / safe))


def scatter(grid, step, outgoing, rate):
    """Put outgoing electrons on the grid, conserving their number."""
    matrix = np.zeros((len(grid), len(grid)))
    columns = np.where(rate > 0)[0]
    position = np.maximum((outgoing[columns] - grid[0]) / step, 0)
    lower = np.floor(position).astype(int)
    weight = position - lower
    np.add.at(matrix, (lower, columns), rate[columns] * (1 - weight))
    np.add.at(matrix, (lower + 1, columns), rate[columns] * weight)
    return matrix


def build(field_td, step, terms, ion_fraction=1.0, forward=False):
    """Even moments at cell centres, odd moments at interior faces."""
    force = force_from_td(field_td)
    n = int(round(E_MAX / step))
    centres = (np.arange(n) + 0.5) * step
    faces = np.arange(1, n) * step
    average, difference = np.zeros((n - 1, n)), np.zeros((n - 1, n))
    row = np.arange(n - 1)
    average[row, row] = average[row, row + 1] = 0.5
    difference[row, row], difference[row, row + 1] = -1 / step, 1 / step
    grids = [centres if l % 2 == 0 else faces for l in range(terms)]
    edges = np.concatenate(([0], np.cumsum([len(g) for g in grids])))
    blocks = [slice(edges[l], edges[l + 1]) for l in range(terms)]
    operator = np.zeros((edges[-1], edges[-1]))
    transport = np.zeros_like(operator)
    for l in range(terms):
        energy = grids[l]
        speed = speed_unit * np.sqrt(energy)
        excitation, ionization = inelastic(energy)
        rate_exc = density * speed * excitation
        rate_ion = density * speed * ionization
        loss = rate_exc + rate_ion
        if l > 0:
            loss = loss + density * speed * ELASTIC
        local = -np.diag(loss)
        if l == 0 or forward:
            local += scatter(energy, step, energy - E_EXC, rate_exc)
        if l == 0:
            local += scatter(energy, step, (energy - E_ION) / 2,
                             2 * ion_fraction * rate_ion)
            local += scatter(energy, step, energy - E_ION,
                             (1 - ion_fraction) * rate_ion)
        operator[blocks[l], blocks[l]] = local
        for k in (l - 1, l + 1):
            if k < 0 or k >= terms:
                continue
            source_energy = grids[k]
            source_speed = speed_unit * np.sqrt(source_energy)
            mean = average.T if l % 2 == 0 else average
            slope = -difference.T if l % 2 == 0 else difference
            factor = (l if k < l else l + 1) / (2 * l + 1)
            sign = 1 if k < l else -1
            transport[blocks[l], blocks[k]] = factor * mean * source_speed
            turning = sign * l * (l + 1) / (2 * l + 1)
            operator[blocks[l], blocks[k]] = force * (
                -factor * slope * source_speed
                + turning * mean * (source_speed / (2 * source_energy)))
    number, flux = np.zeros(edges[-1]), np.zeros(edges[-1])
    ionizing, energy_sum = np.zeros(edges[-1]), np.zeros(edges[-1])
    recoil = np.zeros(edges[-1])
    number[blocks[0]] = 1
    flux[blocks[1]] = speed_unit * np.sqrt(faces)
    centre_speed = speed_unit * np.sqrt(centres)
    ionizing[blocks[0]] = (ion_fraction * density * centre_speed
                           * inelastic(centres)[1])
    energy_sum[blocks[0]] = centres
    recoil[blocks[0]] = density * ELASTIC * centre_speed * centres
    start = np.zeros(edges[-1])
    start[blocks[0]] = np.sqrt(centres) * np.exp(-centres / 5)
    start /= number @ start
    return operator, transport, number, flux, ionizing, energy_sum, recoil, start


def temporal_mode(operator, number, start, shift=0.03):
    factors = lu_factor(operator - shift * np.eye(len(start)))
    state = start.copy()
    for _ in range(80):
        state = lu_solve(factors, state)
        state /= number @ state
    return state


def solve(field_td, step=0.5, terms=6, ion_fraction=1.0, forward=False):
    L, V, number, flux, ionizing, energy, recoil, start = build(
        field_td, step, terms, ion_fraction, forward)
    f0 = temporal_mode(L, number, start)
    r0, w = ionizing @ f0, flux @ f0
    assert np.linalg.norm(L @ f0 - r0 * f0) < 1e-8
    bordered = np.zeros((len(f0) + 1, len(f0) + 1))
    bordered[:-1, :-1] = L - r0 * np.eye(len(f0))
    bordered[:-1, -1], bordered[-1, :-1] = f0, number
    factors = lu_factor(bordered)
    first = lu_solve(factors, np.append(V @ f0, 0))
    f1, w_bulk = first[:-1], first[-1]
    second = lu_solve(factors, np.append(V @ f1 - w_bulk * f1, 0))
    f2, d_bulk = second[:-1], -second[-1]
    factors = lu_factor(L - (r0 / w) * V)
    steady = f0.copy()
    for _ in range(50):
        steady = lu_solve(factors, V @ steady)
        steady /= number @ steady
    velocity, nu_steady = flux @ steady, ionizing @ steady
    alpha = nu_steady / velocity
    assert np.linalg.norm(L @ steady - alpha * (V @ steady)) < 1e-8
    for state in (f0, steady):
        isotropic = state[number > 0]
        assert isotropic.min() > -1e-6 * isotropic.max()
    return dict(w=w, d=-(flux @ f1), s=flux @ f2, wb=w_bulk, db=d_bulk,
                r0=r0, alpha=alpha, v=velocity, nu=nu_steady,
                energy=energy @ f0, energy_steady=energy @ steady,
                recoil=recoil @ f0)


def particle_run(seed, primaries=2500, dt=0.035):
    """Follow a released swarm; time integration gives the steady avalanche."""
    rng = np.random.default_rng(seed)
    acceleration = force_from_td(FIELD_TD) * speed_unit**2 / 2
    z = np.zeros(primaries)
    speed = speed_unit * np.sqrt(rng.gamma(2, 4, primaries))
    cosine = rng.uniform(-1, 1, primaries)
    vz, perpendicular2 = speed * cosine, speed**2 * (1 - cosine**2)
    near_count = far_count = velocity_sum = 0.0
    drift_samples, diffusion_samples = [], []
    for index in range(12000):
        time = index * dt
        v_mid = vz + acceleration * dt / 2
        z_mid = z + (vz + acceleration * dt / 4) * dt / 2
        near = (z_mid > 6) & (z_mid < 10)
        far = (z_mid >= 10) & (z_mid < 14)
        near_count += np.count_nonzero(near)
        far_count += np.count_nonzero(far)
        velocity_sum += v_mid[near | far].sum()
        if 20 < time < 50:
            drift = v_mid.mean()
            drift_samples.append(drift)
            diffusion_samples.append(np.mean(z_mid * v_mid)
                                     - z_mid.mean() * drift)
        z += v_mid * dt
        vz += acceleration * dt
        speed = np.sqrt(vz**2 + perpendicular2)
        chance = rng.random(len(z))
        upper = density * (ELASTIC + EXCITE + IONIZE) * dt
        candidate = np.nonzero(chance < speed * upper)[0]
        energy = (speed[candidate] / speed_unit)**2
        excitation, ionization = inelastic(energy)
        total = ELASTIC + excitation + ionization
        probability = -np.expm1(-density * total * speed[candidate] * dt)
        hit = chance[candidate] < probability
        chosen, energy = candidate[hit], energy[hit]
        excitation, total = excitation[hit], total[hit]
        pick = rng.random(len(chosen)) * total
        ionized = pick >= ELASTIC + excitation
        excited = (pick >= ELASTIC) & ~ionized
        energy = np.where(ionized, (energy - E_ION) / 2,
                          energy - E_EXC * excited)
        new_speed = speed_unit * np.sqrt(np.maximum(energy, 0))
        cosine = rng.uniform(-1, 1, len(chosen))
        vz[chosen] = new_speed * cosine
        perpendicular2[chosen] = new_speed**2 * (1 - cosine**2)
        if ionized.any():
            extra_speed = new_speed[ionized]
            cosine = rng.uniform(-1, 1, len(extra_speed))
            z = np.concatenate((z, z[chosen[ionized]]))
            vz = np.concatenate((vz, extra_speed * cosine))
            perpendicular2 = np.concatenate(
                (perpendicular2, extra_speed**2 * (1 - cosine**2)))
        if time > 50 and index % 20 == 0:
            keep = z < 20
            z, vz, perpendicular2 = z[keep], vz[keep], perpendicular2[keep]
            if len(z) < 0.002 * primaries:
                break
    assert len(z) < 0.002 * primaries
    return (np.mean(drift_samples), np.mean(diffusion_samples),
            velocity_sum / (near_count + far_count),
            np.log(far_count / near_count) / 4)


main = solve(FIELD_TD, step=0.25)
coarse = solve(FIELD_TD, step=0.5)
fewer = solve(FIELD_TD, step=0.5, terms=4)
forward = solve(FIELD_TD, forward=True)
prediction = main["w"] - main["alpha"] * main["d"]
error = abs(main["v"] - prediction)
assert error < 0.5 * abs(main["v"] - main["w"])
for key in ("w", "d", "v", "alpha"):
    assert abs(coarse[key] / main[key] - 1) < 0.03
    assert abs(fewer[key] / coarse[key] - 1) < 0.03
bulk_value = main["wb"] - main["alpha"] * main["db"]
assert abs(bulk_value / (main["r0"] / main["alpha"]) - 1) < 0.10

# Weak ionization: the remainder must become quadratic in alpha.
weak = [solve(FIELD_TD, ion_fraction=value) for value in (0.04, 0.02)]
remainders = [case["v"] - case["w"] + case["alpha"] * case["d"]
              for case in weak]
order = (np.log(abs(remainders[0] / remainders[1]))
         / np.log(weak[0]["alpha"] / weak[1]["alpha"]))
assert abs(order - 2) < 0.15
assert abs(remainders[1] / weak[1]["alpha"]**2 / weak[1]["s"] - 1) < 0.10
bulk_remainders = [case["r0"] / case["alpha"] - case["wb"]
                   + case["alpha"] * case["db"] for case in weak]
bulk_order = (np.log(abs(bulk_remainders[0] / bulk_remainders[1]))
              / np.log(weak[0]["alpha"] / weak[1]["alpha"]))
assert abs(bulk_order - 2) < 0.15

# Without ionization, an imposed density gradient alone shifts the velocity.
plain = solve(FIELD_TD, ion_fraction=0.0)
L, V, number, flux, _, _, _, start = build(FIELD_TD, 0.5, 6, 0.0)
gradient = 0.02
rising = flux @ temporal_mode(L - gradient * V, number, start)
falling = flux @ temporal_mode(L + gradient * V, number, start)
assert rising < plain["w"] < falling
gradient_diffusion = (falling - rising) / (2 * gradient)
assert abs(gradient_diffusion / plain["d"] - 1) < 0.01

runs = np.array([particle_run(seed) for seed in (11, 22, 33, 44)])
particle = runs.mean(axis=0)
standard_error = runs.std(axis=0, ddof=1) / np.sqrt(len(runs))
# These margins cover sampling noise and the finite simulation time step.
for value, key, tolerance in zip(particle, ("w", "d", "v", "alpha"),
                                 (0.04, 0.12, 0.04, 0.15)):
    assert abs(value / main[key] - 1) < tolerance
assert abs(particle[2] - prediction) < abs(particle[2] - main["w"])

force = force_from_td(FIELD_TD)
print(f"pressure {PRESSURE_TORR:.1f} Torr; temperature {TEMPERATURE:.0f} K")
print(f"gas density {gas_density*1e-6:.4e} cm^-3")
print(f"reduced field {FIELD_TD:.0f} Td; field {force*10:.2f} V/cm")
print(f"elastic cross section {ELASTIC:.1f} angstrom^2")
print(f"excitation: {EXCITE:.1f}*(1-{E_EXC:.0f}/energy) angstrom^2")
print(f"ionization: {IONIZE:.1f}*(1-{E_ION:.0f}/energy) angstrom^2")
print(f"mean energy, no gradient {main['energy']:.3f} eV")
print(f"mean energy, steady avalanche {main['energy_steady']:.3f} eV")
print(f"flux W {main['w']*1e8:.4e} cm/s")
print(f"flux D_L {main['d']*1e7:.4e} cm^2/s")
print(f"alpha {main['alpha']*10:.4f} cm^-1")
print(f"alpha D_L {main['alpha']*main['d']*1e8:.4e} cm/s")
print(f"W-alpha D_L {prediction*1e8:.4e} cm/s")
print(f"direct steady velocity {main['v']*1e8:.4e} cm/s")
print(f"error of using W {100*(main['w']/main['v']-1):.2f} %")
print(f"error of W-alpha D_L {100*(prediction/main['v']-1):.2f} %")
print(f"next term alpha^2 S {main['alpha']**2*main['s']*1e8:.3e} cm/s")
print(f"R0 {main['r0']*1e9:.4e} s^-1")
print(f"steady ionization frequency {main['nu']*1e9:.4e} s^-1")
print(f"bulk W {main['wb']*1e8:.4e} cm/s")
print(f"bulk D_L {main['db']*1e7:.4e} cm^2/s")
print(f"bulk W-alpha D_L {bulk_value*1e8:.4e} cm/s")
print(f"R0/alpha {main['r0']/main['alpha']*1e8:.4e} cm/s")
for label, position, factor, unit in (
        ("W", 0, 1e8, "cm/s"), ("D_L", 1, 1e7, "cm^2/s"),
        ("steady velocity", 2, 1e8, "cm/s"), ("alpha", 3, 10, "cm^-1")):
    print(f"particle {label} {particle[position]*factor:.4e}"
          f" +/- {standard_error[position]*factor:.1e} {unit}")
print(f"weak-ionization remainder order {order:.3f} (dimensionless)")
print(f"weak-ionization bulk order {bulk_order:.3f} (dimensionless)")
print(f"no ionization, imposed gradient +/-{gradient*10:.2f} cm^-1")
print(f"  velocity, rising density {rising*1e8:.4e} cm/s")
print(f"  velocity, zero gradient {plain['w']*1e8:.4e} cm/s")
print(f"  velocity, falling density {falling*1e8:.4e} cm/s")
print(f"mesh 0.50 to 0.25 eV: v shift {100*(main['v']/coarse['v']-1):.3f} %")
print(f"4 to 6 Legendre terms: v shift {100*(coarse['v']/fewer['v']-1):.3f} %")
for field_td in (150.0, 350.0):
    case = solve(field_td)
    estimate = case["w"] - case["alpha"] * case["d"]
    assert abs(case["v"] - estimate) < abs(case["v"] - case["w"])
    print(f"{field_td:.0f} Td: alpha {case['alpha']*10:.4f} cm^-1;"
          f" W {case['w']*1e8:.4e} cm/s")
    print(f"  W-alpha D_L {estimate*1e8:.4e} cm/s;"
          f" direct {case['v']*1e8:.4e} cm/s")

# Sizes of effects omitted from the model.
mass_ratio = const.m_e / (40 * const.atomic_mass)
recoil_share = 2 * mass_ratio * main["recoil"] / (main["w"] * force)
thermal_share = 1.5 * const.k * TEMPERATURE / const.e / main["energy"]
gap_mm, secondary_yield = 15.0, 0.05
feedback = secondary_yield * np.expm1(main["alpha"] * gap_mm)
charge_density = (0.01 * const.epsilon_0 * force * 1e3
                  * main["alpha"] * 1e3 / const.e)
forward_prediction = forward["w"] - forward["alpha"] * forward["d"]
print(f"recoil/field power, 40 u gas {100*recoil_share:.4f} %")
print(f"gas thermal/mean electron energy {100*thermal_share:.3f} %")
print(f"forward excitation: v shift {100*(forward['v']/coarse['v']-1):.2f} %")
print(f"  its W-alpha D_L error {100*(forward_prediction/forward['v']-1):.2f} %")
print(f"ionization-energy distance {E_ION/force:.3f} mm")
print(f"gap {gap_mm:.1f} mm; rough secondary yield {secondary_yield:.2f}")
print(f"cathode feedback product {feedback:.4f} (breakdown at 1)")
print(f"density for 1% field change over 1/alpha {charge_density*1e-6:.3e} cm^-3")
print("no test failed")
```

Output:

```
pressure 1.0 Torr; temperature 300 K
gas density 3.2188e+16 cm^-3
reduced field 250 Td; field 80.47 V/cm
elastic cross section 10.0 angstrom^2
excitation: 5.0*(1-10/energy) angstrom^2
ionization: 3.0*(1-15/energy) angstrom^2
mean energy, no gradient 6.677 eV
mean energy, steady avalanche 6.597 eV
flux W 2.2243e+07 cm/s
flux D_L 9.9039e+05 cm^2/s
alpha 0.5254 cm^-1
alpha D_L 5.2036e+05 cm/s
W-alpha D_L 2.1722e+07 cm/s
direct steady velocity 2.1727e+07 cm/s
error of using W 2.37 %
error of W-alpha D_L -0.02 %
next term alpha^2 S 4.994e+03 cm/s
R0 1.2186e+07 s^-1
steady ionization frequency 1.1416e+07 s^-1
bulk W 2.3748e+07 cm/s
bulk D_L 1.0640e+06 cm^2/s
bulk W-alpha D_L 2.3189e+07 cm/s
R0/alpha 2.3194e+07 cm/s
particle W 2.2141e+07 +/- 8.0e+04 cm/s
particle D_L 1.0176e+06 +/- 4.6e+03 cm^2/s
particle steady velocity 2.1576e+07 +/- 3.7e+04 cm/s
particle alpha 5.6519e-01 +/- 1.3e-02 cm^-1
weak-ionization remainder order 1.999 (dimensionless)
weak-ionization bulk order 2.003 (dimensionless)
no ionization, imposed gradient +/-0.20 cm^-1
  velocity, rising density 2.1744e+07 cm/s
  velocity, zero gradient 2.1937e+07 cm/s
  velocity, falling density 2.2131e+07 cm/s
mesh 0.50 to 0.25 eV: v shift 0.058 %
4 to 6 Legendre terms: v shift -0.006 %
150 Td: alpha 0.1406 cm^-1; W 1.4919e+07 cm/s
  W-alpha D_L 1.4778e+07 cm/s; direct 1.4779e+07 cm/s
350 Td: alpha 1.0358 cm^-1; W 2.8346e+07 cm/s
  W-alpha D_L 2.7342e+07 cm/s; direct 2.7357e+07 cm/s
recoil/field power, 40 u gas 0.0577 %
gas thermal/mean electron energy 0.581 %
forward excitation: v shift 3.80 %
  its W-alpha D_L error -0.03 %
ionization-energy distance 1.864 mm
gap 15.0 mm; rough secondary yield 0.05
cathode feedback product 0.0600 (breakdown at 1)
density for 1% field change over 1/alpha 2.337e+05 cm^-3
no test failed
```
